# Ellipsometry Through Birefringent Viewports: Errors in Psi and Delta

Light reflected from a growing film leaves the reactor through a viewport whose glass is slightly stressed. Suppose that the stress axes lie along the p and s directions of the reflected beam, and that linearly polarized light with equal, in-phase p and s fields fell on the sample. After reflection the fields are in the ratio

$$
\frac{E_p}{E_s}=\rho=\frac{r_p}{r_s}=\tan\Psi\,e^{i\Delta}.
$$

The window advances the phase of $E_p$ by $\delta/2$ and retards that of $E_s$ by $\delta/2$, apart from a common phase. The ratio becomes $\tan\Psi\,e^{i(\Delta+\delta)}$. Its magnitude is untouched because neither component has received light from the other, so $\Psi$ is read correctly and $\Delta$ is wrong by $\delta$. If the fast axis lies along s instead, the error is $-\delta$. Nothing here requires $\delta$ to be small.

A window turned away from these axes does pass light between p and s. Whether this changes $\Psi$ depends on the phase of the transferred light and on which side of the sample the window stands.

The time factor is $e^{+i\omega t}$, absorbing media have index $n-ik$, and p, s and the propagation direction form a right-handed set in each beam. The sample is isotropic and does not depolarize, so its Jones matrix is diagonal. Dividing it by $r_s$, which drops out of all ratios, gives $S=\mathrm{diag}(\rho,1)$. Each window is taken as a lossless linear retarder, uniform over the beam and through its thickness. Its fast axis makes the angle $\theta$ with p, measured towards s, and leads in phase by $\delta$.

In its own axes the window is

$$
\begin{pmatrix}e^{i\delta/2}&0\\0&e^{-i\delta/2}\end{pmatrix}
=\cos\tfrac{\delta}{2}\begin{pmatrix}1&0\\0&1\end{pmatrix}
+i\sin\tfrac{\delta}{2}\begin{pmatrix}1&0\\0&-1\end{pmatrix}.
$$

Rotation to the p, s axes leaves the unit matrix alone and turns the last matrix into

$$
\begin{pmatrix}\cos\theta&-\sin\theta\\ \sin\theta&\cos\theta\end{pmatrix}
\begin{pmatrix}1&0\\0&-1\end{pmatrix}
\begin{pmatrix}\cos\theta&\sin\theta\\-\sin\theta&\cos\theta\end{pmatrix}
=\begin{pmatrix}c&s\\s&-c\end{pmatrix},
$$

with $c=\cos2\theta$ and $s=\sin2\theta$, since the diagonal entries are $\pm(\cos^2\theta-\sin^2\theta)$ and the others are $2\sin\theta\cos\theta$. Hence

$$
W=\begin{pmatrix}
\cos\frac\delta2+ic\sin\frac\delta2 & is\sin\frac\delta2\\[2pt]
is\sin\frac\delta2 & \cos\frac\delta2-ic\sin\frac\delta2
\end{pmatrix}.
$$

Let index 1 denote the entrance window and index 2 the exit window. The light meets $W_1$, the sample and $W_2$ in that order, so the whole path is $J=W_2SW_1$. For weak retardance, $W_j\simeq 1+\tfrac{i}{2}\delta_jM_j$, where $M_j$ is the matrix of $c_j$ and $s_j$ above. Keeping terms linear in the retardances,

$$
J\simeq S+\tfrac{i}{2}\delta_2M_2S+\tfrac{i}{2}\delta_1SM_1,
$$

$$
M_2S=\begin{pmatrix}c_2\rho&s_2\\s_2\rho&-c_2\end{pmatrix},\qquad
SM_1=\begin{pmatrix}c_1\rho&s_1\rho\\s_1&-c_1\end{pmatrix}.
$$

With $a=\delta_1c_1+\delta_2c_2$, the four elements are

$$
J_{pp}=\rho\left(1+\tfrac{i}{2}a\right),\qquad J_{ss}=1-\tfrac{i}{2}a,
$$

$$
J_{ps}=\tfrac{i}{2}(\delta_2s_2+\delta_1s_1\rho),\qquad
J_{sp}=\tfrac{i}{2}(\delta_2s_2\rho+\delta_1s_1).
$$

The first subscript names the outgoing component. To this order $J_{pp}/J_{ss}=\rho(1+ia)$, which is a change of phase alone. An error in $\Psi$ must therefore come from the cross terms. For a single window this holds at any retardance: $J_{pp}/J_{ss}$ is $\rho$ times a number divided by its own complex conjugate, so its modulus remains $\tan\Psi$.

Now let a fixed polarizer at angle $P$ from p supply the field $(\cos P,\sin P)$, and let the full polarization state be analysed behind the exit window. The instrument divides the outgoing field ratio by the nominal input ratio $\cot P$ and reports

$$
\rho_m=\tan P\,\frac{J_{pp}\cot P+J_{ps}}{J_{sp}\cot P+J_{ss}}.
$$

Taking $\rho\cot P$ out of the numerator gives

$$
\frac{\rho_m}{\rho}=\frac{1+\frac{i}{2}a+J_{ps}\tan P/\rho}{1-\frac{i}{2}a+J_{sp}\cot P}.
$$

The logarithm, to first order, is the small part of the numerator minus that of the denominator:

$$
\ln\frac{\rho_m}{\rho}=ia+\tfrac{i}{2}\delta_1s_1(\tan P-\cot P)
+\tfrac{i}{2}\delta_2s_2\left(\frac{\tan P}{\rho}-\rho\cot P\right).
$$

Let $d\Psi$ and $d\Delta$ be the apparent minus the true values. Since $\ln\rho=\ln\tan\Psi+i\Delta$, the same logarithm equals $2\,d\Psi/\sin2\Psi+i\,d\Delta$. Real terms are errors of $\Psi$ and imaginary terms are errors of $\Delta$.

The entrance terms are imaginary for every $P$. A linear polarizer makes the two input fields real relative to each other, and the light that the window transfers carries a factor $i$. It is in quadrature with the field it joins, so it turns that field's phase without changing its length at first order.

The exit window instead acts on fields that already differ in phase by $\Delta$. At $P=45^\circ$ its bracket is

$$
\frac1\rho-\rho=\cos\Delta(\cot\Psi-\tan\Psi)-i\sin\Delta(\cot\Psi+\tan\Psi)
=2\cos\Delta\cot2\Psi-\frac{2i\sin\Delta}{\sin2\Psi}.
$$

Multiplication by $\tfrac{i}{2}$ gives $i\cos\Delta\cot2\Psi+\sin\Delta/\sin2\Psi$. The entrance bracket $\tan P-\cot P$ vanishes at this setting. Separating real and imaginary parts yields

$$
d\Psi=\tfrac12\delta_2\sin2\theta_2\sin\Delta,
$$

$$
d\Delta=\delta_1\cos2\theta_1+\delta_2\cos2\theta_2+\delta_2\sin2\theta_2\cos\Delta\cot2\Psi .
$$

The error of $\Psi$ is largest in magnitude for an exit axis at $45^\circ$ and $\Delta=\pm90^\circ$, where it is half the retardance. It vanishes at this order when $\sin\Delta=0$, however the axis is turned. The expansion needs the transferred field to be small beside the field it joins. It therefore fails as $\Psi$ approaches $0$ or $90^\circ$, where one component is nearly absent and $\cot2\Psi$ diverges.

For other polarizer angles, put $t=\tan\Psi/\tan P$. The exit bracket is then $e^{-i\Delta}/t-te^{i\Delta}$, and the real part of $\tfrac{i}{2}$ times it is $\tfrac12\sin\Delta\,(t+1/t)$. With

$$
t+\frac1t=\frac{\sin^2\Psi\cos^2P+\cos^2\Psi\sin^2P}{\sin\Psi\cos\Psi\,\sin P\cos P},
$$

multiplication by $\tfrac12\sin2\Psi=\sin\Psi\cos\Psi$ gives

$$
d\Psi=\delta_2\sin2\theta_2\sin\Delta\,
\frac{\sin^2P\cos^2\Psi+\cos^2P\sin^2\Psi}{\sin2P}.
$$

Changing $P$ from $+45^\circ$ to $-45^\circ$ reverses every exit cross term, while $a$ remains and the entrance bracket is still zero. The average of the two readings thus has no first-order error in $\Psi$, provided that sample and windows do not change between them. Its $\Delta$ keeps the offset $a$.

The choice of instrument matters too. If the input state is scanned and a linear analyser is fixed at $45^\circ$, the detected amplitude is $v^TW_2SW_1e$, where $e$ is the input field and $v$ the analyser direction. A number equals its own transpose, and $W_1$, $W_2$ and $S$ are symmetric, so

$$
v^TW_2SW_1e=e^TW_1SW_2v.
$$

This is the earlier arrangement with the windows exchanged. Here the misaligned entrance window shifts $\Psi$ at first order and the exit window does not.

To see what happens where the first-order error vanishes, return to the fixed polarizer at $45^\circ$ and treat the exit window without expansion. The normalized field before it is $E_p=\sin\Psi\,e^{i\Delta}$, $E_s=\cos\Psi$. Drop the index 2 and write $C=\cos\frac\delta2$, $G=\sin\frac\delta2$. The fields after it are

$$
E_p'=(C+iGc)E_p+iGsE_s,\qquad E_s'=iGsE_p+(C-iGc)E_s .
$$

The retarder conserves the total intensity, so $|E_p'|^2-|E_s'|^2=-\cos2\Psi_m$, where $\Psi_m$ is the apparent value. Squaring and subtracting,

$$
-\cos2\Psi_m=(C^2+G^2c^2-G^2s^2)(|E_p|^2-|E_s|^2)
-4Gs\,\mathrm{Re}\left[(iC-Gc)E_pE_s^*\right].
$$

Here $C^2+G^2c^2-G^2s^2=1-2G^2s^2=1-s^2(1-\cos\delta)$, and $E_pE_s^*=\tfrac12\sin2\Psi\,e^{i\Delta}$. With $4GC=2\sin\delta$ and $4G^2=2(1-\cos\delta)$,

$$
\begin{aligned}
\cos2\Psi_m={}&\cos2\Psi\,[1-s^2(1-\cos\delta)]-sc(1-\cos\delta)\sin2\Psi\cos\Delta\\
&-s\sin\delta\,\sin2\Psi\sin\Delta .
\end{aligned}
$$

When $\sin\Delta=0$ the last term is absent. Using $1-\cos\delta\simeq\delta^2/2$ and $\cos2\Psi_m-\cos2\Psi\simeq-2\sin2\Psi\,d\Psi$ leaves

$$
d\Psi\simeq\tfrac14\delta^2s\,(s\cot2\Psi+c\cos\Delta).
$$

The same formula gives the entrance effect. The incident light has $\Psi=45^\circ$ and $\Delta=0$ in this notation, and after the entrance window its intensity difference between p and s is

$$
u=s_1c_1(1-\cos\delta_1)=\sin4\theta_1\sin^2\tfrac{\delta_1}{2}.
$$

The two intensities are in the ratio $(1+u)/(1-u)$, which the sample multiplies by $\tan^2\Psi$. Thus $\tan^2\Psi_m=\tan^2\Psi\,(1+u)/(1-u)$. For small $u$ this gives $d\Psi\simeq\tfrac12u\sin2\Psi$, which is quadratic in the retardance.

For a numerical case, take a Cu₂O film growing on a transparent substrate, observed at 633 nm and $70^\circ$ incidence. The indices are 2.8 for the film and 1.7 for the substrate, with no light returning from the substrate's back face. Each viewport is 5 mm of glass whose two principal stresses in the window plane differ by 0.2 MPa (equal stresses would give no retardance), with a stress-optic coefficient of 3.5 TPa⁻¹. The product of these three is a path difference of 3.50 nm, so $\delta=360^\circ\times3.50/633=1.99^\circ$. Both fast axes lie at $20^\circ$, which gives $\sin2\theta=0.643$ and $\cos2\theta=0.766$.

At 30 nm thickness the true angles are $\Psi=13.01^\circ$ and $\Delta=-100.92^\circ$, with $\sin\Delta=-0.982$, $\cos\Delta=-0.189$ and $\cot2\Psi=2.048$. The exit window alone should give

$$
d\Psi=\tfrac12(1.99^\circ)(0.643)(-0.982)=-0.628^\circ,
$$

$$
d\Delta=1.99^\circ\,[0.766+0.643(-0.189)(2.048)]=1.03^\circ .
$$

The full matrix product gives $-0.629^\circ$ and $1.04^\circ$. The agreement is less close at other thicknesses: at 10 nm the first-order values are $-0.408^\circ$ and $3.20^\circ$, against $-0.393^\circ$ and $3.27^\circ$ in full. The entrance window alone shifts $\Delta$ by $1.52^\circ$ and $\Psi$ by only $0.004^\circ$. During growth, the full errors from the exit window are as follows, all angles in degrees:

| Film (nm) | $\Psi$ | $\Delta$ | $d\Psi$ | $d\Delta$ |
|---:|---:|---:|---:|---:|
| 0 | 16.25 | 0.00 | 0.020 | 3.53 |
| 10 | 15.23 | −39.57 | −0.393 | 3.27 |
| 30 | 13.01 | −100.92 | −0.629 | 1.04 |
| 50 | 12.59 | −154.06 | −0.275 | −0.96 |

On the bare substrate $\sin\Delta=0$. The small remaining error is the quadratic one: with $\delta=0.0347$ rad and $\cot2\Psi=1.57$, the formula gives $3.4\times10^{-4}$ rad, or $0.020^\circ$. As the film grows, $\sin\Delta$ changes and the $\Psi$ error appears. In this example, subtracting the offset found on the bare substrate would not correct the later readings, because the error is not a constant offset.

With both windows present, the readings at 30 nm are wrong by $-0.628^\circ$ in $\Psi$ and $2.64^\circ$ in $\Delta$. Inverting them with the windowless film model, with film index and thickness both free, returns, for a fit started at the true values, an index of 2.73 and a thickness of 31.2 nm. The same index with 154.6 nm, one thickness period more, fits equally well. If both windows were turned so that their fast axes lay along p, $\Psi$ would be right and $\Delta$ wrong by $3.98^\circ$, and the inversion would return 2.79 and 28.8 nm. Alignment thus protects $\Psi$ but does not remove the need to correct $\Delta$. For ideal retarders, averaging over $P=\pm45^\circ$ with the misaligned windows reduces the $\Psi$ error at 30 nm to below $0.001^\circ$ and leaves $3.03^\circ$ in $\Delta$. The second-order remainder in $\Psi$ is larger where $|\cos\Delta|$ is near 1: $0.011^\circ$ on the bare substrate and $0.012^\circ$ at 50 nm.

The formula also sets an alignment tolerance. For a small angle $\theta_2$ in radians, $|d\Psi|\simeq\delta_2|\theta_2\sin\Delta|$. Keeping the error at 30 nm below $0.01^\circ$ with this retardance requires $|\theta_2|$ below about $0.01/(1.99\times0.982)=0.0051$ rad, or $0.29^\circ$. This tolerance holds for an ideal retarder. The internal reflections described below can add more than $0.01^\circ$ even at perfect alignment.

These parameters are rough typical values, not data for a particular reactor. The photon energy, 1.96 eV, lies below the roughly 2.1 eV gap of Cu₂O at room temperature, but the gap narrows on heating and a hot film may absorb. An extinction coefficient of 0.1 would change the true $\Psi$ at 30 nm by $-1.72^\circ$, more than the windows do. Heating by 400 K, counted only through a film index coefficient of $10^{-4}$ K⁻¹, would change it by $0.34^\circ$, and a 2 nm rough layer, modelled as a half-void Bruggeman mixture added on top of the 30 nm, by $-0.70^\circ$; with 25% or 75% void the change is $-0.47^\circ$ or $-0.59^\circ$. In each of these cases the windows' own contribution stays near $-0.62^\circ$. Real windows also break the assumption of a pure retarder. Each uncoated face, at an assumed glass index of 1.46, reflects 3.5% of the light. If the internally reflected beams overlap coherently, the window in general transmits p and s unequally, and even an aligned exit window can then shift $\Psi$ by up to $0.03^\circ$ here. For the misaligned exit window the added error reaches at most $0.05^\circ$, small beside $0.63^\circ$. Averaging over $P=\pm45^\circ$ does not remove this effect: with two such misaligned windows the averaged $\Psi$ can still be wrong by about $0.05^\circ$. A $2^\circ$ tilt of that window in the plane of incidence adds about $0.001^\circ$. Stress that varies across the beam or through the glass has not been estimated. The remaining values are in the numerical output.

## Calculated quantities

```
INPUTS (rough typical values)
wavelength 633 nm; photon energy 1.959 eV
film index 2.8; substrate index 1.7; incidence 70 deg
window: stress 0.2 MPa, coefficient 3.5 1/TPa
window: thickness 5 mm, index 1.46
retardance: path 3.50 nm, delta 1.991 deg
fast-axis angle of each window 20 deg from p
GROWTH, exit window only: exact error | first-order error (deg)
d(nm)   Psi    Delta     dPsi  | linear   dDelta | linear
   0  16.246    -0.000   0.0197 | -0.0000   3.5316 |  3.5339
  10  15.229   -39.565  -0.3933 | -0.4075   3.2684 |  3.2021
  20  13.798   -72.338  -0.6055 | -0.6096   2.3357 |  2.2675
  30  13.012  -100.915  -0.6292 | -0.6282   1.0385 |  1.0286
  40  12.693  -127.834  -0.5047 | -0.5053  -0.1706 | -0.1290
  50  12.592  -154.061  -0.2751 | -0.2798  -0.9632 | -0.9221
AT 30 nm: sin Delta -0.9819, cos Delta -0.1894, cot 2Psi 2.0482
exit axis  0 deg: dPsi 0.0000 deg, dDelta 1.9905 deg
exit axis  5 deg: dPsi -0.1702 deg, dDelta 1.8365 deg
exit axis 20 deg: dPsi -0.6292 deg, dDelta 1.0385 deg
exit axis 45 deg: dPsi -0.9759 deg, dDelta -0.8372 deg
exit axis 90 deg: dPsi 0.0000 deg, dDelta -1.9905 deg
axis tolerance for |dPsi| = 0.01 deg: 0.293 deg
entrance only: dPsi 0.00373 deg, dDelta 1.5247 deg
both, P=+45 deg: dPsi -0.62840 deg, dDelta 2.6357 deg
both, P=-45 deg: dPsi 0.62906 deg, dDelta 3.4239 deg
both, zone average: dPsi 0.00033 deg, dDelta 3.0298 deg
both aligned: dPsi 0.00000 deg, dDelta 3.9810 deg
FALSE FILM PARAMETERS from inverting the readings
aligned: index 2.7917, thickness 28.803 nm
misaligned: index 2.7315, thickness 31.188 nm
zone average: index 2.7939, thickness 29.082 nm
NEGLECTED IN SAMPLE: change of true Psi, Delta; window dPsi (deg)
absorption k=0.1: -1.723, -4.351; -0.6192
heating 400 K at 1e-04/K: 0.344, -3.180; -0.6217
roughness 2 nm, half void: -0.700, -3.355; -0.6215
incidence +0.1 deg: -0.025, 0.796; -0.6297
NEGLECTED IN EXIT WINDOW
tilt 2 deg: extra dPsi 0.00145 deg
reflectance of one window face 0.0350
coherent multiple reflection, aligned: up to 0.0306 deg Psi, 0.1442 deg Delta
coherent multiple reflection, misaligned: up to 0.0483 deg Psi, 0.2258 deg Delta
TESTS: largest error of first-order rates 1.0e-09
Psi error ratio on halving delta at sin Delta = 0: 3.9999
```
